# Why electron temperature overshoots when a pulsed plasma is switched on: a program that tests the result

```python
# Result under test: with constant absorbed power, a plasma restarted with fewer
# electrons than its steady density must overshoot its steady temperature.
#   (3/2) dT/dt = p/n - F(T),  T_s from ionization = wall loss,  n_s = p/F(T_s)
# T: electron temperature (eV); n: electron density (1e16 m^-3); time: microseconds
# p: absorbed power density (eV per microsecond per 1e-16 m^3)
# F: power needed per electron to hold T, including heating of newborn electrons
# The simulation integrates n and the energy density U = 3nT/2, not the T equation.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

q, me = const.e, const.m_e
ion_mass = 40 * const.atomic_mass
pressure_mtorr, gas_kelvin = 10.0, 300.0
volume, loss_length, power_watt = 0.010, 0.05, 300.0
E_iz, E_ex = 15.8, 12.0                 # rough argon thresholds, eV
sig_iz, sig_ex = 3.0e-20, 1.5e-20       # rough cross-section scales, m^2
K_elastic = 1.0e-13                     # rough elastic rate coefficient, m^3/s
T_start, residual = 0.3, 0.1
n_gas = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_kelvin)
T_gas = const.k * gas_kelvin / q
p = power_watt / volume / q / 1e16 * 1e-6
wall_factor = 2.5 + 0.5 * np.log(ion_mass / (2 * np.pi * me))


def rate_closed(sigma, threshold, T):
    return sigma * np.sqrt(8 * q * T / (np.pi * me)) * np.exp(-threshold / T)


def rate_quadrature(sigma, threshold, T, shape):
    # energy distribution ~ sqrt(E) exp(-(E/a)^shape), mean energy 3T/2
    # shape 1 is Maxwellian, shape 2 is Druyvesteyn
    a = 1.5 * T * gamma(1.5 / shape) / gamma(2.5 / shape)
    norm = a**1.5 * gamma(1.5 / shape) / shape

    def integrand(E):
        cross = sigma * (1 - threshold / E)
        return cross * np.sqrt(2 * q * E / me) * np.sqrt(E) * np.exp(-(E / a)**shape)
    return quad(integrand, threshold, threshold + 40 * T,
                epsabs=0, epsrel=1e-9, limit=200)[0] / norm


def frequencies(T, shape=1):
    # ionization, excitation and wall-loss frequencies per microsecond
    if shape == 1:
        k1, k2 = rate_closed(sig_iz, E_iz, T), rate_closed(sig_ex, E_ex, T)
    else:
        k1 = rate_quadrature(sig_iz, E_iz, T, shape)
        k2 = rate_quadrature(sig_ex, E_ex, T, shape)
    wall = np.sqrt(q * T / ion_mass) / loss_length
    return n_gas * k1 * 1e-6, n_gas * k2 * 1e-6, wall * 1e-6


def elastic_loss(T):
    return 3 * me / ion_mass * K_elastic * n_gas * 1e-6 * (T - T_gas)


def F(T, shape=1):
    iz, ex, wall = frequencies(T, shape)
    return (E_iz * iz + E_ex * ex + elastic_loss(T) + 1.5 * T * iz
            + (wall_factor - 1.5) * T * wall)


def balance_temperature(power_per_electron, shape=1):
    return brentq(lambda T: F(T, shape) - power_per_electron, 0.5, 200)


# Derived steady state
T_s = E_iz / np.log(n_gas * sig_iz * loss_length * np.sqrt(8 * ion_mass / (np.pi * me)))
W = F(T_s)
n_s = p / W
n_0 = residual * n_s


def simulate(n_init, absorbed=lambda t, n: p, frozen=False, t_end=200.0):
    def rhs(t, y):
        n, U = y
        T = U / (1.5 * n)
        iz, ex, wall = frequencies(T)
        loss = E_iz * iz + E_ex * ex + elastic_loss(T) + wall_factor * T * wall
        growth = 0.0 if frozen else n * (iz - wall)
        return [growth, absorbed(t, n) - n * loss]

    def crossing(t, y):
        return y[1] / (1.5 * y[0]) - T_s
    crossing.direction = 1
    run = solve_ivp(rhs, (0, t_end), [n_init, 1.5 * n_init * T_start],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    dense_output=True, events=crossing)
    assert run.success
    return run


def temperature(run, t):
    y = run.sol(t)
    return y[1] / (1.5 * y[0])


grid = np.linspace(0, 200, 40001)


def peak(run):
    i = int(np.argmax(temperature(run, grid)))
    lo, hi = grid[max(i - 2, 0)], grid[min(i + 2, len(grid) - 1)]
    best = minimize_scalar(lambda t: -temperature(run, t), bounds=(lo, hi),
                           method="bounded", options={"xatol": 1e-8})
    return best.x, temperature(run, best.x), run.sol(best.x)[0]


def return_time(run, t_peak):
    # time at which T has fallen back to 1.1 T_s
    late = grid[grid > t_peak]
    return late[np.argmax(temperature(run, late) < 1.1 * T_s)]


# Rate formula against the integral that defines it
for T in (2.0, 5.0, 12.0):
    for sigma, threshold in ((sig_iz, E_iz), (sig_ex, E_ex)):
        assert np.isclose(rate_closed(sigma, threshold, T),
                          rate_quadrature(sigma, threshold, T, 1), rtol=1e-6)
assert np.all(np.diff(F(np.linspace(0.1, 60, 3000))) > 0)

# Main run: steady state, crossing and peak
main = simulate(n_0)
assert abs(temperature(main, 200.0) / T_s - 1) < 1e-5
assert abs(main.sol(200.0)[0] / n_s - 1) < 1e-5
t_c = main.t_events[0][0]
n_c = main.sol(t_c)[0]
h = 1e-4
slope_sim = (temperature(main, t_c + h) - temperature(main, t_c - h)) / (2 * h)
slope_formula = 2 / 3 * p * (1 / n_c - 1 / n_s)
assert np.isclose(slope_sim, slope_formula, rtol=1e-4)
t_bound = 1.5 * (T_s - T_start) / (p / n_0 - W)
assert t_c < t_bound
assert n_c < n_0 and n_c <= main.sol(grid)[0].min() * (1 + 1e-8)
t_pk, T_pk, n_pk = peak(main)
assert np.isclose(T_pk, balance_temperature(p / n_pk), rtol=1e-3)
T_limit = balance_temperature(p / n_c)
assert T_s < T_pk < T_limit

# Later course: T follows the balance temperature as density is rebuilt
sample_times = (2.0, 5.0, 10.0, 20.0, 40.0)
course = []
for t in sample_times:
    T_now, n_now = temperature(main, t), main.sol(t)[0]
    T_bal = balance_temperature(p / n_now)
    assert abs(T_now / T_bal - 1) < 0.05
    course.append((t, T_now, T_bal, n_now / n_s))

# Relaxation rates near the steady state, against the simulated tail
dF = (F(T_s + 1e-4) - F(T_s - 1e-4)) / 2e-4
wall_s = frequencies(T_s)[2]
half = dF / 3
disc = half**2 - 2 / 3 * W * wall_s * E_iz / T_s**2
assert disc > 0
slow, fast = half - np.sqrt(disc), half + np.sqrt(disc)
tail = np.log((n_s - main.sol(70.0)[0]) / (n_s - main.sol(90.0)[0])) / 20
assert np.isclose(tail, slow, rtol=0.01)

# Causal controls
proportional = simulate(n_0, lambda t, n: p * n / n_s)
assert temperature(proportional, grid).max() < T_s + 1e-5
dense_start = simulate(1.5 * n_s)
assert temperature(dense_start, grid).max() < T_s + 1e-5
frozen = simulate(n_0, frozen=True)
T_frozen = temperature(frozen, 200.0)
assert T_frozen > T_pk
assert abs(T_frozen / temperature(frozen, 20.0) - 1) < 1e-5

# Residual-density scan
scan = []
for ratio in (0.5, 0.2, 0.1, 0.05, 0.02):
    run = simulate(ratio * n_s)
    tp, Tp, _ = peak(run)
    scan.append((ratio, Tp, tp, return_time(run, tp)))
assert all(b[1] > a[1] for a, b in zip(scan, scan[1:]))

# Sizes of neglected effects
ramp_time = 5.0
ramped = peak(simulate(n_0, lambda t, n: p * min(t / ramp_time, 1.0)))
n_couple = n_0
coupled = peak(simulate(n_0, lambda t, n: p * n / (n + n_couple) * (1 + n_couple / n_s)))
assert T_s < ramped[1] < T_pk and T_s < coupled[1] < T_pk


def net_druyvesteyn(T):
    iz, _, wall = frequencies(T, 2)
    return iz - wall


T_s_dru = brentq(net_druyvesteyn, 1.5, 20)
T_lim_dru = balance_temperature(p / n_0, 2)
T_lim_max = balance_temperature(p / n_0)
assert T_lim_dru > T_s_dru
n_si = n_pk * 1e16
debye = np.sqrt(const.epsilon_0 * T_pk / (q * n_si))
coulomb_log = np.log(12 * np.pi * n_si * debye**3)
speed = np.sqrt(3 * q * T_pk / me)
nu_ee = n_si * q**4 * coulomb_log / (4 * np.pi * const.epsilon_0**2 * me**2 * speed**3)
meta_fraction, meta_threshold, meta_sigma = 1e-3, 4.2, 1e-19


def stepwise_ratio(T):
    return (meta_fraction * rate_closed(meta_sigma, meta_threshold, T)
            / rate_closed(sig_iz, E_iz, T))


wall_share = (wall_factor - 1.5) * T_pk * frequencies(T_pk)[2] / F(T_pk)

print(f"Pressure {pressure_mtorr:.0f} mTorr, gas {gas_kelvin:.0f} K, n_gas {n_gas:.3e} m^-3")
print(f"Volume {volume*1e3:.0f} litre, loss length {loss_length*100:.0f} cm, power {power_watt:.0f} W")
print(f"Thresholds: ionization {E_iz} eV, excitation {E_ex} eV")
print(f"Cross-section scales: {sig_iz:.1e} and {sig_ex:.1e} m^2")
print(f"Elastic rate coefficient {K_elastic:.1e} m^3/s; ion mass {ion_mass/const.atomic_mass:.0f} u")
print(f"Wall energy factor eps_w {wall_factor:.3f}")
print(f"Steady temperature T_s {T_s:.3f} eV")
print(f"Steady density n_s {n_s*1e16:.3e} m^-3")
print(f"Steady wall-loss frequency {wall_s:.4f} per us, time {1/wall_s:.1f} us")
print(f"Steady power per electron F(T_s) {W:.3f} eV/us")
print(f"Energy per electron-ion pair at steady state {W/wall_s:.1f} eV")
print(f"Start: n0 {n_0*1e16:.3e} m^-3, T0 {T_start} eV, p/n0 {p/n_0:.2f} eV/us")
print(f"Crossing of T_s at {t_c:.4f} us; upper bound {t_bound:.4f} us")
print(f"Density at crossing / n0 {n_c/n_0:.5f}")
print(f"dT/dt at crossing: simulated {slope_sim:.3f}, formula {slope_formula:.3f} eV/us")
print(f"Peak temperature {T_pk:.3f} eV at {t_pk:.3f} us; ratio to T_s {T_pk/T_s:.3f}")
print(f"Peak: density / n_s {n_pk/n_s:.4f}, power per electron {p/n_pk:.2f} eV/us")
print(f"Upper limit on peak from minimum density {T_limit:.3f} eV")
print(f"Ionization frequency at peak {frequencies(T_pk)[0]:.3f} per us")
for t, T_now, T_bal, nr in course:
    print(f"t {t:.0f} us: T {T_now:.3f} eV, balance T {T_bal:.3f} eV, n/n_s {nr:.4f}")
print(f"F'(T_s) {dF:.3f} per us")
print(f"Relaxation rates: slow {slow:.4f}, fast {fast:.4f} per us; slow time {1/slow:.2f} us")
print(f"Relaxation rate from simulated tail {tail:.4f} per us")
for ratio, Tp, tp, tr in scan:
    print(f"n0/n_s {ratio:.2f}: peak {Tp:.3f} eV at {tp:.3f} us, back to 1.1 T_s at {tr:.2f} us")
print(f"Power proportional to n: highest T {temperature(proportional, grid).max():.3f} eV")
print(f"Start at 1.5 n_s: highest T {temperature(dense_start, grid).max():.3f} eV")
print(f"Density frozen at n0: T stays at {T_frozen:.3f} eV")
print(f"Power ramp of {ramp_time:.0f} us: peak {ramped[1]:.3f} eV at {ramped[0]:.3f} us")
print(f"Weak coupling, half-density n0: peak {coupled[1]:.3f} eV at {coupled[0]:.3f} us")
print(f"Druyvesteyn: T_s {T_s_dru:.3f} eV, balance T at n0 {T_lim_dru:.3f} eV")
print(f"Maxwellian: balance T at n0 {T_lim_max:.3f} eV")
print(f"Electron-electron collision time at peak, rough {1e6/nu_ee:.0f} us")
print(f"Metastables: fraction {meta_fraction:.0e}, threshold {meta_threshold} eV, scale {meta_sigma:.0e} m^2")
print(f"Stepwise / direct ionization: {stepwise_ratio(T_s):.3f} at T_s, {stepwise_ratio(T_pk):.3f} at peak")
print(f"Wall share of F at peak {100*wall_share:.1f} percent")
print("finished without a failed check")
```

It prints:

```
Pressure 10 mTorr, gas 300 K, n_gas 3.219e+20 m^-3
Volume 10 litre, loss length 5 cm, power 300 W
Thresholds: ionization 15.8 eV, excitation 12.0 eV
Cross-section scales: 3.0e-20 and 1.5e-20 m^2
Elastic rate coefficient 1.0e-13 m^3/s; ion mass 40 u
Wall energy factor eps_w 7.180
Steady temperature T_s 2.960 eV
Steady density n_s 5.960e+16 m^-3
Steady wall-loss frequency 0.0534 per us, time 18.7 us
Steady power per electron F(T_s) 3.142 eV/us
Energy per electron-ion pair at steady state 58.8 eV
Start: n0 5.960e+15 m^-3, T0 0.3 eV, p/n0 31.42 eV/us
Crossing of T_s at 0.1300 us; upper bound 0.1411 us
Density at crossing / n0 0.99606
dT/dt at crossing: simulated 18.933, formula 18.933 eV/us
Peak temperature 5.200 eV at 0.449 us; ratio to T_s 1.757
Peak: density / n_s 0.1140, power per electron 27.56 eV/us
Upper limit on peak from minimum density 5.416 eV
Ionization frequency at peak 0.706 per us
t 2 us: T 4.343 eV, balance T 4.300 eV, n/n_s 0.2231
t 5 us: T 3.741 eV, balance T 3.720 eV, n/n_s 0.3900
t 10 us: T 3.378 eV, balance T 3.368 eV, n/n_s 0.5840
t 20 us: T 3.126 eV, balance T 3.122 eV, n/n_s 0.7999
t 40 us: T 2.996 eV, balance T 2.995 eV, n/n_s 0.9514
F'(T_s) 4.451 per us
Relaxation rates: slow 0.0697, fast 2.8977 per us; slow time 14.36 us
Relaxation rate from simulated tail 0.0697 per us
n0/n_s 0.50: peak 3.479 eV at 1.568 us, back to 1.1 T_s at 7.15 us
n0/n_s 0.20: peak 4.327 eV at 0.747 us, back to 1.1 T_s at 12.27 us
n0/n_s 0.10: peak 5.200 eV at 0.449 us, back to 1.1 T_s at 13.43 us
n0/n_s 0.05: peak 6.380 eV at 0.279 us, back to 1.1 T_s at 13.93 us
n0/n_s 0.02: peak 8.691 eV at 0.156 us, back to 1.1 T_s at 14.20 us
Power proportional to n: highest T 2.960 eV
Start at 1.5 n_s: highest T 2.960 eV
Density frozen at n0: T stays at 5.824 eV
Power ramp of 5 us: peak 4.309 eV at 3.728 us
Weak coupling, half-density n0: peak 4.474 eV at 0.758 us
Druyvesteyn: T_s 4.366 eV, balance T at n0 6.334 eV
Maxwellian: balance T at n0 5.410 eV
Electron-electron collision time at peak, rough 57 us
Metastables: fraction 1e-03, threshold 4.2 eV, scale 1e-19 m^2
Stepwise / direct ionization: 0.168 at T_s, 0.031 at peak
Wall share of F at peak 7.6 percent
finished without a failed check
```
